# Farthest-point selection of phase-change training structures and its covering radius: test program

```python
"""Farthest-point sampling (FPS) of crystal, liquid and amorphous structures.

Result under test: for a fixed pool P and fixed distance d, the covering radius
    R(S) = max_{x in P} min_{s in S} d(x, s)
never increases when structures are added to S. For FPS in a metric space,
R_k is also at most twice the best radius possible with k structures.
S: selected set; k: its size; d: RMS difference of scaled descriptor features.
Units inside the program: nm, ps, eV, K. Descriptor distances have no unit.

'Liquid' labels a dense supercritical fluid at 1200-1500 K, held together by
its fixed cell: the second virial coefficient of the model changes sign near
490 K. 'Amorphous' labels structures quenched from this fluid; their atoms
still drift slowly at 300 K.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.spatial.distance import cdist

rng = np.random.default_rng(2718)
KB = const.k / const.e
HBAR = const.hbar / const.e * 1e12
MASS_U = 115.0
MASS = MASS_U * const.atomic_mass / (const.e * 1e-6)
GPA = const.e * 1e18
BOND = 0.30
BOX_C = 4 * BOND
BOX_D = 1.02 * BOX_C
DT, FRICTION = 0.004, 5.0
FORCE_CUT, DESC_CUT = 0.59, 0.55
ORDER_LIMIT = 0.3

# Rocksalt sites and pair parameters: unlike pairs bond at the first-neighbour
# distance, like pairs at the second-neighbour distance.
grid = np.array([(i, j, k) for i in range(4) for j in range(4) for k in range(4)])
species = grid.sum(axis=1) % 2
like = species[:, None] == species[None, :]
n_atoms = len(grid)
lattice = grid * BOND
DEPTH = np.where(like, 0.06, 0.25)
STIFF = np.where(like, 14.0, 20.0)
R_MIN = np.where(like, np.sqrt(2) * BOND, BOND)
edge = np.exp(-STIFF * (FORCE_CUT - R_MIN))
V_EDGE = DEPTH * (edge**2 - 2 * edge)
DV_EDGE = 2 * DEPTH * STIFF * (edge - edge**2)
diagonal = np.arange(n_atoms)


def separations(pos, box):
    vec = pos[:, None, :] - pos[None, :, :]
    vec -= box * np.rint(vec / box)
    return vec


def interactions(pos, box):
    """Total energy, forces and virial of the shifted-force Morse model."""
    vec = separations(pos, box)
    r = np.sqrt(np.einsum('ijk,ijk->ij', vec, vec))
    r[diagonal, diagonal] = 10.0
    e = np.exp(-STIFF * (r - R_MIN))
    inside = r < FORCE_CUT
    v = inside * (DEPTH * (e * e - 2 * e) - V_EDGE - DV_EDGE * (r - FORCE_CUT))
    dv = inside * (2 * DEPTH * STIFF * (e - e * e) - DV_EDGE)
    force = -np.einsum('ij,ijk->ik', dv / r, vec)
    return 0.5 * v.sum(), force, -0.5 * np.sum(r * dv)


def langevin(start, box, t_start, t_end, time, every=0):
    """Langevin dynamics with a linear temperature ramp; returns end and frames."""
    pos = start.copy()
    vel = rng.normal(size=pos.shape) * np.sqrt(KB * t_start / MASS)
    force = interactions(pos, box)[1]
    steps = int(round(time / DT))
    damp = np.exp(-FRICTION * DT)
    frames = []
    for step in range(steps):
        temp = t_start + (t_end - t_start) * (step + 1) / steps
        vel += 0.5 * DT * force / MASS
        pos += 0.5 * DT * vel
        kick = np.sqrt((1 - damp**2) * KB * temp / MASS)
        vel = damp * vel + kick * rng.normal(size=pos.shape)
        pos += 0.5 * DT * vel
        force = interactions(pos, box)[1]
        vel += 0.5 * DT * force / MASS
        if every and (step + 1) % every == 0:
            frames.append(pos.copy())
    return pos, frames


CENTRES, WIDTH, L_MAX = (0.30, 0.40, 0.50), 0.05, 4


def neighbour_weights(vec):
    r = np.sqrt(np.einsum('ijk,ijk->ij', vec, vec))
    r[diagonal, diagonal] = 10.0
    unit = vec / r[:, :, None]
    cut = np.where(r < DESC_CUT, 0.5 * (1 + np.cos(np.pi * r / DESC_CUT)), 0.0)
    channels = []
    for mask in (~like, like):
        for centre in CENTRES:
            channels.append(mask * cut * np.exp(-0.5 * ((r - centre) / WIDTH)**2))
    return np.stack(channels, axis=1), unit


def environments(vec):
    """Rotation-invariant features of every atom, shape (atoms, features)."""
    w, unit = neighbour_weights(vec)
    cosine = unit @ unit.transpose(0, 2, 1)
    legendre = [np.ones_like(cosine), cosine]
    for n in range(1, L_MAX):
        legendre.append(((2*n + 1) * cosine * legendre[n] - n * legendre[n-1]) / (n+1))
    power = [np.sum((w @ p) * w, axis=2) for p in legendre]
    return np.concatenate(power, axis=1)


def bragg_order(pos, box):
    """Simple-cubic Bragg intensity per atom squared: one for a perfect crystal."""
    amplitude = np.exp(2j * np.pi * 4 * pos / box).mean(axis=0)
    return np.mean(np.abs(amplitude)**2)


def fps(points, count, first=0):
    """Selected indices and covering radius after each addition."""
    chosen = [first]
    nearest = np.sqrt(np.mean((points - points[first])**2, axis=1))
    radius = [nearest.max()]
    while len(chosen) < count:
        new = int(np.argmax(nearest))
        chosen.append(new)
        dist_new = np.sqrt(np.mean((points - points[new])**2, axis=1))
        nearest = np.minimum(nearest, dist_new)
        radius.append(nearest.max())
    return np.array(chosen), np.array(radius)


def cover(dist, chosen):
    return dist[:, chosen].min(axis=1).max()


# ---- Find where the crystal loses order, then set the energy scale ----
# Multiplying all depths and the temperature by one factor leaves the
# equilibrium structures unchanged. The limit seen in a short run also depends
# on its length and friction, so scaling it with the depths is an estimate.
expanded = lattice * BOX_D / BOX_C
pos, heat_limit = expanded, None
for temp in range(3000, 16001, 500):
    pos, _ = langevin(pos, BOX_D, temp, temp, 1.2)
    pos, probe = langevin(pos, BOX_D, temp, temp, 0.8, 50)
    if np.mean([bragg_order(f, BOX_D) for f in probe]) < 0.1:
        heat_limit = temp
        break
assert heat_limit is not None
TARGET_LIMIT = 1100
energy_factor = TARGET_LIMIT / heat_limit
old_depths = (DEPTH.max(), DEPTH.min())
DEPTH *= energy_factor
V_EDGE *= energy_factor
DV_EDGE *= energy_factor

# ---- Build the pool ----
frames, boxes, phases, temps = [], [], [], []


def store(new_frames, box, phase, temp):
    for frame in new_frames:
        frames.append(frame)
        boxes.append(box)
        phases.append(phase)
        temps.append(temp)


T_MELT, T_LIQ, T_GLASS, QUENCH_TIME = 4000, 1200, 300, 0.5


def make_glass(liquid):
    """Quench successive liquid structures until one stays disordered."""
    for attempt in range(12):
        liquid, _ = langevin(liquid, BOX_D, T_LIQ, T_LIQ, 0.8)
        cold, _ = langevin(liquid, BOX_D, T_LIQ, T_GLASS, QUENCH_TIME)
        cold, _ = langevin(cold, BOX_D, T_GLASS, T_GLASS, 1.0)
        _, glass = langevin(cold, BOX_D, T_GLASS, T_GLASS, 1.0, 50)
        if max(bragg_order(f, BOX_D) for f in glass) < ORDER_LIMIT:
            return liquid, glass, attempt
    raise AssertionError("every quench crystallised")


pos = lattice
for temp in (300, 450, 600):
    pos, _ = langevin(pos, BOX_C, temp, temp, 2.0)
    pos, new = langevin(pos, BOX_C, temp, temp, 4.0, 50)
    store(new, BOX_C, 'crystal', temp)

pos, _ = langevin(expanded, BOX_D, T_MELT, T_MELT, 3.0)
for temp in (1500, 1350, 1200):
    pos, _ = langevin(pos, BOX_D, temp, temp, 2.0)
    pos, new = langevin(pos, BOX_D, temp, temp, 4.0, 50)
    store(new, BOX_D, 'liquid', temp)
rejected = 0
for _ in range(6):
    pos, glass, failures = make_glass(pos)
    rejected += failures
    store(glass, BOX_D, 'amorphous', T_GLASS)

# Structures from a separate melt, never offered to the selection.
pos, _ = langevin(expanded, BOX_D, T_MELT, T_MELT, 3.0)
pos, _ = langevin(pos, BOX_D, 1350, 1350, 2.0)
pos, unseen_liquid = langevin(pos, BOX_D, 1350, 1350, 4.0, 50)
_, unseen_glass, _ = make_glass(pos)

phases, temps = np.array(phases), np.array(temps)
n_pool = len(frames)
names = ('crystal', 'liquid', 'amorphous')
energy, pressure, order = np.zeros(n_pool), np.zeros(n_pool), np.zeros(n_pool)
for i in range(n_pool):
    total, _, virial = interactions(frames[i], boxes[i])
    energy[i] = total / n_atoms
    pressure[i] = GPA * (n_atoms * KB * temps[i] + virial / 3) / boxes[i]**3
    order[i] = bragg_order(frames[i], boxes[i])
assert order[phases == 'crystal'].min() > 0.5
assert order[phases != 'crystal'].max() < ORDER_LIMIT
cold_crystal = (phases == 'crystal') & (temps == T_GLASS)
glass_excess = energy[phases == 'amorphous'].mean() - energy[cold_crystal].mean()
assert glass_excess > 0

# ---- Test forces and descriptor ----
sample = frames[70]
step_h = 1e-6
for atom, axis in ((3, 0), (20, 1), (51, 2)):
    plus, minus = sample.copy(), sample.copy()
    plus[atom, axis] += step_h
    minus[atom, axis] -= step_h
    slope = (interactions(plus, BOX_D)[0] - interactions(minus, BOX_D)[0]) / (2*step_h)
    assert abs(slope + interactions(sample, BOX_D)[1][atom, axis]) < 1e-4

vec = separations(sample, BOX_D)
env = environments(vec)
w, unit = neighbour_weights(vec)
n_chan = w.shape[1]
traceless = np.einsum('ija,ijb->ijab', unit, unit) - np.eye(3) / 3
tensor = np.einsum('icj,ijab->icab', w, traceless)
# The self term has zero weight, so its undefined direction plays no part.
tensor_power = 1.5 * np.einsum('icab,icab->ic', tensor, tensor)
assert np.allclose(tensor_power, env[:, 2*n_chan:3*n_chan], atol=1e-10)
rotation, _ = np.linalg.qr(rng.normal(size=(3, 3)))
assert np.allclose(environments(vec @ rotation), env, atol=1e-9)
shuffle = np.concatenate([rng.permutation(np.where(species == s)[0]) for s in (0, 1)])
slots = np.concatenate([np.where(species == s)[0] for s in (0, 1)])
moved = np.empty_like(sample)
moved[slots] = sample[shuffle] + np.array([0.17, -0.31, 0.52])
moved_env = environments(separations(moved, BOX_D))
assert np.allclose(moved_env.mean(axis=0), env.mean(axis=0), atol=1e-9)

# ---- Fixed scaling and selection ----
pool_env = np.array([environments(separations(f, b)) for f, b in zip(frames, boxes)])
n_feat = pool_env.shape[2]
scale = pool_env.reshape(-1, n_feat).std(axis=0)
pool_env /= scale
X = pool_env.mean(axis=1)
D = cdist(X, X) / np.sqrt(n_feat)
chosen, radius = fps(X, n_pool)
K = 12

# Radius from its definition at every size, then monotonicity and separation.
direct = np.array([cover(D, chosen[:k]) for k in range(1, n_pool + 1)])
assert np.allclose(direct, radius, atol=1e-10)
assert np.all(np.diff(direct) <= 1e-12)
for k in range(1, n_pool):
    block = D[np.ix_(chosen[:k+1], chosen[:k+1])]
    smallest = block[np.triu_indices(k + 1, 1)].min()
    assert abs(smallest - direct[k-1]) < 1e-10
for _ in range(20):
    random_order = rng.permutation(n_pool)
    path = [cover(D, random_order[:k]) for k in range(1, n_pool + 1)]
    assert np.all(np.diff(path) <= 1e-12)

# A plateau is allowed: covering {-1, 0, 1} from {0}, then from {0, 1}.
line = np.array([[-1.0], [0.0], [1.0]])
assert cover(cdist(line, line), [1]) == cover(cdist(line, line), [1, 2])

# Enlarging the pool can raise the radius of an unchanged selection.
crystal_ids = np.where(phases == 'crystal')[0]
crystal_pick, _ = fps(X[crystal_ids], 5)
crystal_pick = crystal_ids[crystal_pick]
small_pool_radius = cover(D[crystal_ids], crystal_pick)
large_pool_radius = cover(D, crystal_pick)
assert large_pool_radius > small_pool_radius

# Exhaustive optimum on a subpool.
sub = np.arange(0, n_pool, 7)
D_sub = D[np.ix_(sub, sub)]
_, sub_radius = fps(X[sub], 4)
best = {}
for k in (2, 3, 4):
    sets = np.array(list(combinations(range(len(sub)), k)))
    best[k] = D_sub[sets].min(axis=1).max(axis=1).min()
    assert best[k] - 1e-10 <= sub_radius[k-1] <= 2 * best[k] + 1e-10

# Phase gaps and guaranteed representation.
gap, first_seen, guaranteed = {}, {}, {}
for name in names:
    member = phases == name
    gap[name] = D[np.ix_(member, ~member)].min()
    first_seen[name] = int(np.argmax(phases[chosen] == name)) + 1
    guaranteed[name] = int(np.argmax(direct < gap[name] - 1e-10)) + 1
    assert first_seen[name] <= guaranteed[name]

# Random selections and all possible starting structures.


def energy_error(selection):
    partner = selection[np.argmin(D[:, selection], axis=1)]
    return 1000 * np.abs(energy - energy[partner]).max()


random_sets = [rng.choice(n_pool, K, replace=False) for _ in range(1000)]
random_radius = np.array([cover(D, s) for s in random_sets])
random_error = np.array([energy_error(s) for s in random_sets])
assert direct[K-1] <= 2 * random_radius.min() + 1e-10
start_radius = np.array([fps(X, K, first=i)[1][-1] for i in range(n_pool)])
assert start_radius.max() <= 2 * start_radius.min() + 1e-10

# Coverage of individual atoms, computed from the full selected set each time.
all_env = pool_env.reshape(-1, n_feat)
env_radius = {}
for k in (3, K):
    selected_env = pool_env[chosen[:k]].reshape(-1, n_feat)
    env_radius[k] = cdist(all_env, selected_env).min(axis=1).max() / np.sqrt(n_feat)
assert env_radius[K] <= env_radius[3]


def mean_descriptor(pos, box):
    return environments(separations(pos, box)).mean(axis=0) / scale


def distance_to_selection(points):
    return cdist(points, X[chosen[:K]]).min(axis=1) / np.sqrt(n_feat)


liquid_out = distance_to_selection([mean_descriptor(f, BOX_D) for f in unseen_liquid])
glass_out = distance_to_selection([mean_descriptor(f, BOX_D) for f in unseen_glass])

# Effects absent from the model: bond alternation and quantum nuclear motion.
shift = 0.02
distorted = lattice + shift * species[:, None]
bond_r = np.linalg.norm(separations(distorted, BOX_C)[0], axis=1)
bonds = np.sort(bond_r[~like[0]])[:6]
x_flat, x_dist = mean_descriptor(lattice, BOX_C), mean_descriptor(distorted, BOX_C)
distortion_distance = np.sqrt(np.mean((x_flat - x_dist)**2))
distortion_out = distance_to_selection([x_dist])[0]
h = 1e-4
plus, minus = lattice.copy(), lattice.copy()
plus[0, 0] += h
minus[0, 0] -= h
curvature = (interactions(plus, BOX_C)[0] + interactions(minus, BOX_C)[0]
             - 2 * interactions(lattice, BOX_C)[0]) / h**2
assert curvature > 0
quantum = HBAR * np.sqrt(curvature / MASS) / (KB * 300)
quantum_ratio = 0.5 * quantum / np.tanh(0.5 * quantum)

# ---- Output ----
print(f"atoms per cell: {n_atoms}; pool structures: {n_pool}; features: {n_feat}")
print(f"cell edge, crystal / disordered: {BOX_C:.3f} / {BOX_D:.3f} nm")
print(f"atomic mass: {MASS_U:.0f} u; time step: {1000*DT:.0f} fs")
print(f"trial Morse depth, unlike / like: {old_depths[0]:.3f} / {old_depths[1]:.3f} eV")
print(f"crystal in the larger cell loses order with trial depths at: {heat_limit} K")
print(f"depth factor placing this limit at {TARGET_LIMIT} K: {energy_factor:.4f}")
print(f"Morse depth used, unlike / like: {DEPTH.max():.4f} / {DEPTH.min():.4f} eV")
print(f"Morse minimum, unlike / like: {R_MIN.min():.3f} / {R_MIN.max():.3f} nm")
print(f"Morse stiffness, unlike / like: {STIFF.max():.0f} / {STIFF.min():.0f} 1/nm")
print(f"cutoff, force / descriptor: {FORCE_CUT:.2f} / {DESC_CUT:.2f} nm")
print(f"pool quenches rejected because they crystallised: {rejected}")
for name in names:
    m = phases == name
    print(f"{name}: count {m.sum()}, Bragg order {order[m].mean():.3f}, "
          f"energy {energy[m].mean():.3f} eV/atom, pressure {pressure[m].mean():.2f} GPa")
print(f"amorphous energy above 300 K crystal: {1000*glass_excess:.1f} meV/atom")
print("FPS picks, phase, temperature, covering radius after the pick (no unit):")
for k in range(K):
    i = chosen[k]
    print(f"  {k+1:2d} {phases[i]:9s} {temps[i]:4d} K  {direct[k]:.4f}")
for k in (20, 40, 80, n_pool):
    print(f"covering radius at k={k}: {direct[k-1]:.4f}")
print(f"largest change of radius on any addition: {np.diff(direct).max():.2e}")
for name in names:
    print(f"{name}: gap {gap[name]:.4f}, first picked at k={first_seen[name]}, "
          f"guaranteed by k={guaranteed[name]}")
print(f"subpool size for exhaustive search: {len(sub)}")
for k in (2, 3, 4):
    print(f"subpool k={k}: FPS {sub_radius[k-1]:.4f}, optimum {best[k]:.4f}, "
          f"ratio {sub_radius[k-1]/best[k]:.3f}")
print(f"k={K} radius over all starts: {start_radius.min():.4f} to {start_radius.max():.4f}")
print(f"k={K} random radius, median / best of {len(random_sets)}: "
      f"{np.median(random_radius):.4f} / {random_radius.min():.4f}")
print(f"random sets with smaller radius than FPS: {100*np.mean(random_radius < direct[K-1]):.1f} %")
print(f"largest nearest-structure energy difference, FPS / random median: "
      f"{energy_error(chosen[:K]):.1f} / {np.median(random_error):.1f} meV/atom")
print(f"five crystal picks, radius in crystal pool / full pool: "
      f"{small_pool_radius:.4f} / {large_pool_radius:.4f}")
print(f"atomic-environment radius at k=3 / k={K}: {env_radius[3]:.3f} / {env_radius[K]:.3f}")
print(f"unseen liquid, largest distance to {K} picks: {liquid_out.max():.4f}")
print(f"unseen amorphous, largest distance to {K} picks: {glass_out.max():.4f}")
print(f"cooling rate: {(T_LIQ-T_GLASS)/(QUENCH_TIME*1e-12):.2e} K/s")
print(f"distorted crystal bonds: {bonds[0]:.3f} and {bonds[-1]:.3f} nm")
print(f"distortion distance from ideal crystal / nearest pick: "
      f"{distortion_distance:.4f} / {distortion_out:.4f}")
print(f"quantum / classical mean-square displacement at 300 K: {quantum_ratio:.4f}")
print("tests ok")
```

Output:

```
atoms per cell: 64; pool structures: 150; features: 30
cell edge, crystal / disordered: 1.200 / 1.224 nm
atomic mass: 115 u; time step: 4 fs
trial Morse depth, unlike / like: 0.250 / 0.060 eV
crystal in the larger cell loses order with trial depths at: 5500 K
depth factor placing this limit at 1100 K: 0.2000
Morse depth used, unlike / like: 0.0500 / 0.0120 eV
Morse minimum, unlike / like: 0.300 / 0.424 nm
Morse stiffness, unlike / like: 20 / 14 1/nm
cutoff, force / descriptor: 0.59 / 0.55 nm
pool quenches rejected because they crystallised: 0
crystal: count 60, Bragg order 0.689, energy -0.119 eV/atom, pressure 1.59 GPa
liquid: count 60, Bragg order 0.024, energy 0.022 eV/atom, pressure 4.29 GPa
amorphous: count 30, Bragg order 0.020, energy -0.083 eV/atom, pressure 1.72 GPa
amorphous energy above 300 K crystal: 55.7 meV/atom
FPS picks, phase, temperature, covering radius after the pick (no unit):
   1 crystal    300 K  1.3955
   2 liquid    1500 K  0.8481
   3 amorphous  300 K  0.5296
   4 crystal    600 K  0.4602
   5 liquid    1200 K  0.3833
   6 liquid    1200 K  0.2834
   7 crystal    450 K  0.2721
   8 liquid    1500 K  0.2588
   9 liquid    1500 K  0.2425
  10 liquid    1500 K  0.2311
  11 amorphous  300 K  0.2255
  12 liquid    1500 K  0.2201
covering radius at k=20: 0.1919
covering radius at k=40: 0.1593
covering radius at k=80: 0.1255
covering radius at k=150: 0.0000
largest change of radius on any addition: -1.05e-06
crystal: gap 0.4180, first picked at k=1, guaranteed by k=5
liquid: gap 0.2636, first picked at k=2, guaranteed by k=8
amorphous: gap 0.2636, first picked at k=3, guaranteed by k=8
subpool size for exhaustive search: 22
subpool k=2: FPS 0.6598, optimum 0.4340, ratio 1.520
subpool k=3: FPS 0.5079, optimum 0.3117, ratio 1.629
subpool k=4: FPS 0.3179, optimum 0.2546, ratio 1.249
k=12 radius over all starts: 0.2070 to 0.2314
k=12 random radius, median / best of 1000: 0.3066 / 0.2126
random sets with smaller radius than FPS: 0.4 %
largest nearest-structure energy difference, FPS / random median: 40.9 / 59.2 meV/atom
five crystal picks, radius in crystal pool / full pool: 0.1673 / 0.9587
atomic-environment radius at k=3 / k=12: 1.802 / 1.802
unseen liquid, largest distance to 12 picks: 0.2151
unseen amorphous, largest distance to 12 picks: 0.2586
cooling rate: 1.80e+15 K/s
distorted crystal bonds: 0.281 and 0.321 nm
distortion distance from ideal crystal / nearest pick: 0.3744 / 0.5930
quantum / classical mean-square displacement at 300 K: 1.0044
tests ok
```
